# Image-force lowering and reverse current in a silicon Schottky diode: verification in Python

```python
"""Image-force lowering in a uniformly doped n-type silicon Schottky diode.

Result under test (atomic units, T means kT):
    lowering = (8 pi N psi / kappa^3)^(1/4)
so raising the total band bending psi from 0.5 to 8 eV doubles the lowering,
and the thermionic saturation current grows by exp(change of lowering / T).
N: donor density; kappa: relative permittivity; F: force at the contact;
W: depletion width; x_m: distance of the barrier top from the metal.
Silicon material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR_NM = BOHR_M * 1e9
BOHR_CM = BOHR_M * 1e2
FIELD_MVCM = HARTREE / BOHR_NM * 10.0          # 1 V/nm = 10 MV/cm
CURRENT_ACM2 = const.e * (HARTREE * const.e / const.hbar) / BOHR_CM**2
K_EV = const.k / const.e

# Inputs
kappa = 11.7
m_t, m_l = 0.19, 0.98
temp_K = 300.0
T = K_EV * temp_K / HARTREE
psi = np.array([0.5, 8.0]) / HARTREE
low_given = 0.022 / HARTREE

# Derived formulas
N = kappa**3 * low_given**4 / (8 * np.pi * psi[0])
F = np.sqrt(8 * np.pi * N * psi / kappa)
W = np.sqrt(kappa * psi / (2 * np.pi * N))
x_m = 1 / (2 * np.sqrt(kappa * F))
low = np.sqrt(F / kappa)

# Test: induced charge screens the metal interior and gives the image force
def induced(r, d):
    return -d / (2 * np.pi * (d * d + r * r)**1.5)

for h in (0.3, 1.0, 4.0):
    inside = quad(lambda r: induced(r, 1.0) * 2 * np.pi * r
                  / np.hypot(r, h), 0, np.inf)[0] + 1 / (1.0 + h)
    assert abs(inside) < 1e-7

def pull(d):
    return quad(lambda r: -induced(r, d) * 2 * np.pi * r * d
                / (d * d + r * r)**1.5, 0, np.inf)[0]

work = quad(pull, 1.0, np.inf)[0]
assert abs(work - 0.25) < 1e-5

# Test: nonlinear Poisson equation including the mobile-electron tail
debye = np.sqrt(kappa * T / (4 * np.pi * N))

def poisson_force(bending):
    target = bending / T
    def reached(s, y):
        return y[0] - target
    reached.terminal = True
    sol = solve_ivp(lambda s, y: [y[1], 1 - np.exp(-y[0])], (0, 200),
                    [1e-4, 1e-4], events=reached, rtol=1e-9, atol=1e-12)
    assert len(sol.t_events[0]) == 1
    return sol.y_events[0][0][1] * T / debye

F_tail = np.array([poisson_force(p) for p in psi])
assert np.allclose(F_tail, np.sqrt(8 * np.pi * N * (psi - T) / kappa),
                   rtol=1e-5)
assert np.all(abs(F_tail / F - 1) < 0.03)      # tail is of order T/(2 psi)

# Test: barrier maximum on the full parabolic profile
low_num, x_num = [], []
for p, w in zip(psi, W):
    top = minimize_scalar(lambda x: -(p * (1 - x / w)**2
                                      - 1 / (4 * kappa * x)),
                          bounds=(1.0, 0.5 * w), method="bounded",
                          options={"xatol": 1e-7})
    low_num.append(p + top.fun)
    x_num.append(top.x)
low_num, x_num = np.array(low_num), np.array(x_num)
assert np.allclose(low_num, low, rtol=5e-3)    # neglected band curvature
assert np.allclose(low_num, low * (1 - x_m / (4 * W)), rtol=1e-4)
assert np.allclose(x_num, x_m, rtol=2e-2)
assert abs(low_num[1] / low_num[0] - 2) < 0.01

# Thermionic emission through a (100) contact
N_c = 12 * np.sqrt(m_t**2 * m_l) * (T / (2 * np.pi))**1.5
zeta = T * np.log(N_c / N)
barrier = zeta + psi[0]
m_R = 2 * m_t + 4 * np.sqrt(m_t * m_l)
J = m_R * T**2 / (2 * np.pi**2) * np.exp(-(barrier - low) / T)

def momentum_flux(edge, threshold):
    """Sum of velocity times occupation over six valleys.

    edge: band edge above the Fermi level; threshold: least kinetic
    energy along the normal that carries an electron over the barrier."""
    opts = dict(epsabs=0, epsrel=1e-9)
    total = 0.0
    for mx, my, mz, count in ((m_l, m_t, m_t, 2), (m_t, m_l, m_t, 4)):
        k0 = np.sqrt(2 * mx * threshold)
        k1 = np.sqrt(2 * mx * (threshold + 40 * T))
        normal = quad(lambda k: k / mx * np.exp(-k * k / (2 * mx * T)),
                      k0, k1, **opts)[0]
        side = 1.0
        for m in (my, mz):
            kmax = np.sqrt(80 * m * T)
            side *= 2 * quad(lambda k: np.exp(-k * k / (2 * m * T)),
                             0, kmax, **opts)[0]
        total += count * normal * side
    return total * np.exp(-edge / T) / (4 * np.pi**3)

# Zero bias: electrons from the bulk; reverse bias: flux at the barrier top
J_num = np.array([momentum_flux(zeta, psi[0] - low_num[0]),
                  momentum_flux(barrier - low_num[1], 0.0)])
assert np.allclose(J_num, J, rtol=5e-3)
ratio = J[1] / J[0]
ratio_num = J_num[1] / J_num[0]
assert abs(ratio_num / ratio - 1) < 5e-3
assert abs(ratio_num - 2.3) < 0.06

# Neglected: tunnelling below the top and reflection above it.
# Semiclassical estimate, outside its safe range here: the barrier top is
# narrow on the scale of the electron wavelength, and reflection at the
# metal is left out. It shows that the current ratio rises, not by how much.
nodes, weights = np.polynomial.legendre.leggauss(80)
angle = 0.5 * np.pi * (nodes + 1)

def wkb_exponent(depth, force, mass):
    b = np.sqrt(force / kappa) + depth
    half = np.sqrt(b * b - force / kappa) / (2 * force)
    x = b / (2 * force) - half * np.cos(angle)
    f = np.sqrt(2 * mass * force / x) * half**2 * np.sin(angle)**2
    return np.pi * np.sum(weights * f)

def top_frequency(force, mass):
    return 2 * kappa**0.25 * force**0.75 / np.sqrt(mass)

def emission_factor(force, mass):
    omega = top_frequency(force, mass)
    below = quad(lambda t: np.exp(t - np.logaddexp(
        0, wkb_exponent(t * T, force, mass))), 0, 25, limit=200)[0]
    above = quad(lambda t: np.exp(-t) / (1 + np.exp(
        -2 * np.pi * t * T / omega)), 0, 40, limit=200)[0]
    return below + above

for f in F:
    small = 1e-3 * np.sqrt(f / kappa)
    parabola = 2 * np.pi * small / top_frequency(f, m_t)
    assert abs(wkb_exponent(small, f, m_t) / parabola - 1) < 0.01

fac_light = np.array([emission_factor(f, m_t) for f in F])
fac_heavy = np.array([emission_factor(f, m_l) for f in F])
factor = (4 * np.sqrt(m_t * m_l) * fac_light + 2 * m_t * fac_heavy) / m_R
ratio_tunnel = ratio * factor[1] / factor[0]

# Neglected: mobile tail, with the stated lowering at 0.5 eV kept
double_tail = np.sqrt(F_tail[1] / F_tail[0])
ratio_tail = np.exp(low_given * (double_tail - 1) / T)

# Alternative reading: 8 V reverse bias added to 0.5 V
double_alt = ((psi[0] + psi[1]) / psi[0])**0.25
ratio_alt = np.exp(low_given * (double_alt - 1) / T)

# Neglected: collisions that return electrons to the metal.
# Formal estimate with a saturating local drift velocity (rough parameters).
# The mean free path exceeds the width of the barrier top, so local drift
# does not hold there and the factors are not the real loss of current.
mobility, v_sat = 1200.0, 1e7                  # cm2/Vs, cm/s
field_Vcm = F * FIELD_MVCM * 1e6
drift = mobility * field_Vcm / (1 + mobility * field_Vcm / v_sat)
v_R = (m_R * T**2 / (2 * np.pi**2) * CURRENT_ACM2
       / (const.e * N_c / BOHR_CM**3))
drift_factor = 1 / (1 + v_R / drift)

# Neglected: impact ionization and generation (rough silicon parameters)
ion_a, ion_b = 7e5, 1.23e6                     # 1/cm, V/cm
W_cm = W * BOHR_CM
ionization = W_cm[1] * quad(lambda s: ion_a * np.exp(
    -ion_b / (field_Vcm[1] * s)), 1e-6, 1)[0]
n_i, lifetime = 1e10, 1e-6                     # 1/cm3, s
J_gen = const.e * n_i * W_cm[1] / lifetime

print(f"Temperature: {temp_K:.0f} K; kT: {T*HARTREE*1e3:.2f} meV")
print(f"Relative permittivity: {kappa}")
print(f"Masses m_t, m_l: {m_t}, {m_l} electron masses")
print(f"Doping from 22 meV at 0.5 eV: {N/BOHR_CM**3:.3e} cm^-3")
for i in range(2):
    print(f"-- Band bending: {psi[i]*HARTREE:.1f} eV")
    print(f"Contact field: {F[i]*FIELD_MVCM:.4f} MV/cm")
    print(f"Depletion width: {W[i]*BOHR_NM:.1f} nm")
    print(f"Barrier-top distance: {x_m[i]*BOHR_NM:.3f} nm"
          f" = {x_m[i]*BOHR_NM*10:.2f} angstrom")
    print(f"Lowering, formula: {low[i]*HARTREE*1e3:.2f} meV")
    print(f"Lowering, full profile: {low_num[i]*HARTREE*1e3:.2f} meV")
    print(f"Saturation current: {J[i]*CURRENT_ACM2:.3e} A/cm2")
    print(f"Tunnelling factor, all valleys: {factor[i]:.3f}")
    print(f"Tunnelling factor, m_t / m_l: {fac_light[i]:.3f}"
          f" / {fac_heavy[i]:.3f}")
    print(f"Drift-velocity factor: {drift_factor[i]:.3f}")
print("-- Main results and limits")
print(f"Ratio of lowerings, formula: {low[1]/low[0]:.4f}")
print(f"Ratio of lowerings, full profile: {low_num[1]/low_num[0]:.4f}")
print(f"Current ratio, formula: {ratio:.3f}")
print(f"Current ratio, momentum integral: {ratio_num:.3f}")
print(f"Band edge above Fermi level in bulk: {zeta*HARTREE:.3f} eV")
print(f"Bare barrier: {barrier*HARTREE:.3f} eV")
print(f"Richardson mass factor: {m_R:.3f}")
print(f"With mobile tail: lowering x {double_tail:.3f},"
      f" current x {ratio_tail:.3f}")
print(f"With 8.5 eV bending: lowering x {double_alt:.3f},"
      f" current x {ratio_alt:.3f}")
print(f"Current ratio with tunnelling estimate: {ratio_tunnel:.2f}")
print(f"Current ratio with drift factor only:"
      f" {ratio*drift_factor[1]/drift_factor[0]:.2f}")
print(f"Rough mobility: {mobility:.0f} cm2/Vs; v_sat: {v_sat:.0e} cm/s")
print(f"Thermionic collection velocity: {v_R:.2e} cm/s")
print(f"Ionization integral at 8 eV: {ionization:.1e}")
print(f"Rough n_i: {n_i:.0e} cm^-3; lifetime: {lifetime:.0e} s")
print(f"Generation current at 8 eV: {J_gen:.1e} A/cm2")
print(f"Occupation at barrier top, 8 eV:"
      f" {np.exp(-(barrier-low[1])/T):.1e}")
print(f"Mean dopant spacing: {N**(-1/3)*BOHR_NM:.1f} nm")
for t in (250.0, 350.0, 400.0):
    r = np.exp((low[1] - low[0]) * HARTREE / (K_EV * t))
    print(f"Thermionic current ratio at {t:.0f} K: {r:.3f}")
print("OK")
```

Running it gives:

```
Temperature: 300 K; kT: 25.85 meV
Relative permittivity: 11.7
Masses m_t, m_l: 0.19, 0.98 electron masses
Doping from 22 meV at 0.5 eV: 1.000e+16 cm^-3
-- Band bending: 0.5 eV
Contact field: 0.0393 MV/cm
Depletion width: 254.3 nm
Barrier-top distance: 2.797 nm = 27.97 angstrom
Lowering, formula: 22.00 meV
Lowering, full profile: 21.94 meV
Saturation current: 7.505e-05 A/cm2
Tunnelling factor, all valleys: 1.044
Tunnelling factor, m_t / m_l: 1.052 / 1.010
Drift-velocity factor: 0.622
-- Band bending: 8.0 eV
Contact field: 0.1573 MV/cm
Depletion width: 1017.1 nm
Barrier-top distance: 1.399 nm = 13.99 angstrom
Lowering, formula: 44.00 meV
Lowering, full profile: 43.98 meV
Saturation current: 1.758e-04 A/cm2
Tunnelling factor, all valleys: 1.453
Tunnelling factor, m_t / m_l: 1.532 / 1.094
Drift-velocity factor: 0.654
-- Main results and limits
Ratio of lowerings, formula: 2.0000
Ratio of lowerings, full profile: 2.0049
Current ratio, formula: 2.342
Current ratio, momentum integral: 2.346
Band edge above Fermi level in bulk: 0.205 eV
Bare barrier: 0.705 eV
Richardson mass factor: 2.106
With mobile tail: lowering x 2.025, current x 2.393
With 8.5 eV bending: lowering x 2.031, current x 2.404
Current ratio with tunnelling estimate: 3.26
Current ratio with drift factor only: 2.46
Rough mobility: 1200 cm2/Vs; v_sat: 1e+07 cm/s
Thermionic collection velocity: 5.02e+06 cm/s
Ionization integral at 8 eV: 3.0e-03
Rough n_i: 1e+10 cm^-3; lifetime: 1e-06 s
Generation current at 8 eV: 1.6e-07 A/cm2
Occupation at barrier top, 8 eV: 7.7e-12
Mean dopant spacing: 46.4 nm
Thermionic current ratio at 250 K: 2.777
Thermionic current ratio at 350 K: 2.074
Thermionic current ratio at 400 K: 1.893
OK
```
